Dear colleague,

The thermal width of a peak in the pair distribution function (PDF) of your nickel powder depends on the pair distance $r$, because the two atoms of a pair move partly in step. In the Debye model this dependence can be worked out at every temperature. It yields the two coefficients of the width formula
\begin{equation}
\sigma(r)=\sigma_\infty\sqrt{1-\frac{\delta_1}{r}-\frac{\delta_2}{r^2}} ,
\label{fit}
\end{equation}
where $\sigma_\infty$ is the width for two atoms that move independently. The $\delta_1$ term comes from thermally excited long waves, and the $\delta_2$ term from zero-point motion.

\section*{Premises and conventions}

The crystal is a monatomic Bravais lattice of $N$ atoms of mass $M$ with harmonic forces and periodic boundaries. It is in equilibrium at temperature $T$, and $N$ is taken to infinity. The symbol $\sigma$ denotes the standard deviation of the pair distance due to atomic motion, to first order in the displacements. Instrumental resolution and static strain are left out.

The Debye model adds two premises. The Brillouin zone is replaced by a sphere of equal volume with radius $k_D$, and all three branches have the frequency $\omega=vk$ with one common speed $v$. Wavevectors have the density $V/(8\pi^3)$ in a crystal of volume $V$. Setting their number in the sphere equal to $N$ gives
\begin{equation}
\frac{V}{8\pi^3}\,\frac{4\pi k_D^3}{3}=N ,\qquad k_D^3=6\pi^2\,\frac{N}{V} .
\label{kd}
\end{equation}
The Debye temperature $\Theta$ is defined by $k_B\Theta=\hbar v k_D$. Two dimensionless variables will serve throughout:
\begin{equation}
\rho=k_D r ,\qquad \theta=\frac{\Theta}{T} .
\end{equation}

\section*{From the peak width to a correlation}

Let atoms $i$ and $j$ have the mean separation $\mathbf r=\mathbf R_j-\mathbf R_i$, with unit vector $\hat{\mathbf r}$, and the displacements $\mathbf u_i$ and $\mathbf u_j$. To first order the instantaneous distance is
\begin{equation}
|\mathbf r+\mathbf u_j-\mathbf u_i|= r+\hat{\mathbf r}\cdot(\mathbf u_j-\mathbf u_i) .
\end{equation}
In a harmonic crystal in equilibrium, any linear combination of displacements has a Gaussian distribution with zero mean. The peak contributed by this pair is therefore a Gaussian in the distance, with variance
\begin{equation}
\sigma^2=\langle[\hat{\mathbf r}\cdot(\mathbf u_j-\mathbf u_i)]^2\rangle .
\end{equation}
All atoms are equivalent, so the two squared terms in the expansion are equal. Call each of them $\langle u_x^2\rangle$, the mean square displacement along one direction. In the Debye model it is the same for every direction, as the mode sum below shows. With the correlation coefficient
\begin{equation}
c=\frac{\langle(\hat{\mathbf r}\cdot\mathbf u_i)(\hat{\mathbf r}\cdot\mathbf u_j)\rangle}{\langle u_x^2\rangle}
\end{equation}
the variance becomes
\begin{equation}
\sigma^2=2\langle u_x^2\rangle\,(1-c) ,\qquad \sigma_\infty^2=2\langle u_x^2\rangle .
\label{sig}
\end{equation}

\section*{The mode sum}

In a monatomic Bravais lattice the dynamical matrix is real and symmetric. Each $\mathbf k$ therefore has three real orthonormal polarisation vectors $\mathbf e_{\mathbf ks}$. The displacement of atom $i$ is
\begin{equation}
\mathbf u_i=\sum_{\mathbf k,s}\sqrt{\frac{\hbar}{2NM\omega_{\mathbf ks}}}\;\mathbf e_{\mathbf ks}\left(a_{\mathbf ks}e^{i\mathbf k\cdot\mathbf R_i}+a^\dagger_{\mathbf ks}e^{-i\mathbf k\cdot\mathbf R_i}\right) .
\end{equation}
The modes with $\mathbf k=0$ are uniform translations. They cancel in $\mathbf u_j-\mathbf u_i$ and are omitted.

The thermal averages that differ from zero are $\langle a^\dagger a\rangle=n$ and $\langle aa^\dagger\rangle=n+1$ for each mode, with $n=1/(e^{\hbar\omega/k_BT}-1)$. The product of two displacements thus contains $(n+1)e^{-i\mathbf k\cdot\mathbf r}+n\,e^{i\mathbf k\cdot\mathbf r}$. Since $\mathbf k$ and $-\mathbf k$ have equal frequencies and polarisations, the parts odd in $\mathbf k$ cancel, and $(2n+1)\cos\mathbf k\cdot\mathbf r$ remains. With $2n+1=\coth(\hbar\omega/2k_BT)$,
\begin{equation}
\langle(\hat{\mathbf r}\cdot\mathbf u_i)(\hat{\mathbf r}\cdot\mathbf u_j)\rangle
=\frac1N\sum_{\mathbf k,s}\frac{\hbar(\hat{\mathbf r}\cdot\mathbf e_{\mathbf ks})^2}{2M\omega_{\mathbf ks}}\coth\frac{\hbar\omega_{\mathbf ks}}{2k_BT}\,\cos\mathbf k\cdot\mathbf r .
\label{modes}
\end{equation}

Now the Debye premises enter. The three branches share one frequency, so the polarisation sum is $\sum_s(\hat{\mathbf r}\cdot\mathbf e_{\mathbf ks})^2=1$ for every direction $\hat{\mathbf r}$. The sum over wavevectors becomes an average over the sphere,
\begin{equation}
\frac1N\sum_{\mathbf k}\;\to\;\frac{3}{4\pi k_D^3}\int_{k<k_D}d^3k .
\end{equation}
The frequency depends on $k$ alone, so the cosine can be averaged over directions first. With $w$ the cosine of the angle between $\mathbf k$ and $\mathbf r$,
\begin{equation}
\frac12\int_{-1}^{1}\cos(krw)\,dw=\frac{\sin kr}{kr} .
\end{equation}

Substitute $k=k_Dx$ and $\hbar vk_D=k_B\Theta$. Setting $r=0$ gives the mean square displacement, and general $r$ gives the correlation:
\begin{equation}
\langle u_x^2\rangle=\frac{3\hbar^2}{2Mk_B\Theta}\,J ,\qquad J=\int_0^1x\coth\frac{\theta x}{2}\,dx ,
\label{u2}
\end{equation}
\begin{equation}
c(r)=\frac{S}{\rho J} ,\qquad S=\int_0^1\coth\frac{\theta x}{2}\,\sin\rho x\,dx .
\label{c}
\end{equation}
The direction of $\mathbf r$ has dropped out, so all pairs in one coordination shell of the powder have the same width.

The correlation narrows every peak when $T>0$. Integrating $S$ by parts with $(1-\cos\rho x)/\rho$ as the antiderivative of $\sin\rho x$ gives
\begin{equation}
S=\frac1\rho\left[(1-\cos\rho)\coth\frac\theta2+\int_0^1\frac{\theta\,(1-\cos\rho x)}{2\sinh^2(\theta x/2)}\,dx\right]>0 ,
\end{equation}
so $c>0$. Since $\sin\rho x<\rho x$ for $x>0$, also $S<\rho J$ and $c<1$.

\section*{High temperature}

For $y\ge0$ the partial-fraction series of the hyperbolic cotangent gives $0\le y\coth y-1\le y^2/3$. Put $y=\theta x/2$ and let $\theta\to0$ at fixed $\rho$. Then
\begin{equation}
\frac\theta2J\to1 ,\qquad \frac\theta2S\to\int_0^1\frac{\sin\rho x}{x}\,dx=\mathrm{Si}(\rho) ,
\end{equation}
where $\mathrm{Si}(\rho)=\int_0^\rho(\sin t/t)\,dt$. The correlation becomes
\begin{equation}
c=\frac{\mathrm{Si}(k_Dr)}{k_Dr} .
\label{high}
\end{equation}
Since $\mathrm{Si}(\infty)=\pi/2$, integration by parts of the missing tail gives, for large $\rho$,
\begin{equation}
c=\frac{\pi}{2\rho}-\frac{\cos\rho}{\rho^2}+O(\rho^{-3}) .
\end{equation}
Comparing the leading term with (\ref{fit}) and (\ref{sig}) gives $\delta_1=\pi/(2k_D)$.

\section*{Zero temperature}

For $\theta\to\infty$ the hyperbolic cotangent tends to 1 at every $x>0$. The integrands of $J$ and $S$ stay bounded, so the limit may be taken under the integrals:
\begin{equation}
J\to\frac12 ,\qquad S\to\frac{1-\cos\rho}{\rho} ,\qquad
c=\frac{2(1-\cos k_Dr)}{(k_Dr)^2} .
\label{zero}
\end{equation}
The part without oscillation is $2/\rho^2$, which corresponds to $\delta_2=2/k_D^2$. The ripple $-2\cos\rho/\rho^2$ has the same amplitude.

The two powers reflect the weight of long waves. The mean square amplitude of a mode varies as $1/k^2$ in the classical limit and as $1/k$ in the ground state. The classical motion therefore contains more of the long waves that carry both atoms of a distant pair together.

\section*{Between the limits}

To join the two laws, write $\coth(\theta x/2)=1+2f(x)$ with $f(x)=1/(e^{\theta x}-1)$, and split the integral as
\begin{equation}
S=\frac{1-\cos\rho}{\rho}+2\int_0^\infty f\sin\rho x\,dx-2\int_1^\infty f\sin\rho x\,dx .
\label{split}
\end{equation}
For the first integral expand $f=\sum_{m\ge1}e^{-m\theta x}$. The partial sums times $|\sin\rho x|$ stay below the integrable function $\rho xf(x)$, so term-by-term integration is allowed:
\begin{equation}
\int_0^\infty f\sin\rho x\,dx=\sum_{m=1}^\infty\frac{\rho}{\rho^2+m^2\theta^2}
=\frac{\pi}{2\theta}\coth\frac{\pi\rho}{\theta}-\frac{1}{2\rho} .
\label{sum}
\end{equation}
Integrate the last integral in (\ref{split}) by parts twice. The first boundary term is $f(1)\cos\rho/\rho$. It combines with $-\cos\rho/\rho$ through $1+2f(1)=\coth(\theta/2)$, so that
\begin{equation}
S=\frac\pi\theta\coth\frac{\pi\rho}{\theta}-\frac{\cos\rho}{\rho}\coth\frac\theta2+R ,
\label{full}
\end{equation}
\begin{equation}
R=\frac{2}{\rho^2}\left[f'(1)\sin\rho+\int_1^\infty f''\sin\rho x\,dx\right] .
\end{equation}
As a sum of decaying exponentials, $f$ has $f''>0$, and the integral of $f''$ from 1 to infinity is $|f'(1)|$. Hence
\begin{equation}
|R|\le\frac{4|f'(1)|}{\rho^2}=\frac{\theta}{\rho^2\sinh^2(\theta/2)} .
\label{bound}
\end{equation}

The first term of (\ref{full}) has no oscillation. Divided by $\rho J$, it gives the smooth part of the correlation,
\begin{equation}
c_s(r)=\frac{\delta_1(T)}{r}\coth\frac{r}{r_T} ,\qquad
\delta_1(T)=\frac{\pi}{\theta Jk_D} ,\qquad
r_T=\frac{\theta}{\pi k_D}=\frac{\hbar v}{\pi k_BT} .
\label{smooth}
\end{equation}
The length $r_T$ separates two regimes:
\begin{itemize}
\item For $r\gg r_T$ the hyperbolic cotangent tends to 1, and $c_s=\delta_1(T)/r$. At high temperature $J\to2/\theta$, which recovers $\delta_1=\pi/(2k_D)$.
\item For $r\ll r_T$ it tends to $r_T/r$, and $c_s=\delta_2(T)/r^2$ with $\delta_2(T)=1/(Jk_D^2)$. As $T\to0$, $J\to1/2$ recovers $\delta_2=2/k_D^2$.
\end{itemize}
The two terms of (\ref{fit}) are thus the two limits of one function. In the first regime the smooth part contains no additional $1/r^2$ term, because $\coth(r/r_T)-1=2/(e^{2r/r_T}-1)$ decays exponentially.

\section*{Your nickel powder at 300 K}

Nickel is face-centred cubic, with four atoms in a cube of edge $a$. Equation (\ref{kd}) then gives $k_Da=(24\pi^2)^{1/3}$. The first four shells lie at $r=a\sqrt{m/2}$ with $m=1$ to 4, so that
\begin{equation}
\rho_m=(24\pi^2)^{1/3}\sqrt{\frac m2} .
\end{equation}
The lattice parameter cancels from $\rho_m$, and the widths can be calculated without it.

The inputs are the atomic mass 58.69 amu and the compiled Debye temperature 450 K (listed by Wikipedia, temperature not stated), which I take to apply at 300 K. The results are those of the Debye model with these inputs. They give $\theta=1.50$ and $J=1.41$. From (\ref{u2}) and (\ref{sig}),
\begin{equation}
\langle u_x^2\rangle=0.00390\ \mathrm{\mbox{\AA}}^2 ,\qquad
\sigma_\infty=0.0883\ \mathrm{\mbox{\AA}} .
\end{equation}

The table lists the full correlation (\ref{c}), the high-temperature law (\ref{high}), the smooth term $\delta_1(T)/r$ and the width (\ref{sig}).

\begin{center}
\begin{tabular}{cccccc}
$m$ & $r/a$ & $c$ & $\mathrm{Si}(\rho)/\rho$ & $\delta_1(T)/r$ & $\sigma$ (\AA)\\
\hline
1 & $\sqrt{1/2}$ & 0.363 & 0.384 & 0.338 & 0.0705\\
2 & $1$ & 0.212 & 0.229 & 0.239 & 0.0784\\
3 & $\sqrt{3/2}$ & 0.189 & 0.201 & 0.195 & 0.0795\\
4 & $\sqrt2$ & 0.180 & 0.189 & 0.169 & 0.0800
\end{tabular}
\end{center}

The nearest-neighbour peak is narrower than $\sigma_\infty$ by 20.2\%. Its correlation lies above the smooth term and that of the second shell lies below it, because $\cos\rho$ in (\ref{full}) is negative at the first shell and positive at the second.

The nearest-neighbour distance is 9.16 times $r_T$, so all shells lie in the $1/r$ regime. The two lengths would be equal at 32.7 K. For your refinement at 300 K, the model therefore calls for the $\delta_1$ term, with
\begin{equation}
\delta_1(T)=0.239\,a ,
\end{equation}
into which you can insert your refined lattice parameter.